**Spectral phase in weak one-photon and two-photon excitation**

The program integrates the Schrödinger equation for two- and three-level atoms in the real field of nine pulses that share one Gaussian power spectrum of width \(\sigma\) and differ in spectral phase \(\varphi\). It asserts that the weak one-photon population after the pulse is the same for all nine, and that this fails during the pulse, for an initial superposition and in a strong field. For two photons with a distant intermediate level, it asserts that the yields follow the integral of \(A(\Omega)A(-\Omega)e^{i[\varphi(\Omega)+\varphi(-\Omega)]}\), where \(A\) is the spectral amplitude and \(\Omega\) is measured from half the transition frequency. A π step at \(|\Omega|=0.4769\,\sigma\) gives a dark pulse, while a sine phase keeps the transform-limited yield. The step at \(\Omega=0\) reaches 0.974 instead of 1 because the time window cuts its slowly falling tail, and its tolerance is wider for that reason. Further assertions cover the exchange of roles between sine and cosine masks when the final level moves, and the yield of a dark pulse summed over all final energies. With a resonant intermediate level the sine phase still changes nothing, but a chirp of the right sign gives 4.30 times the transform-limited yield.

## Check in Python

```python
"""Spectral phase in weak one-photon and two-photon excitation.

Result under test (Hartree atomic units, H = H0 - D E(t)):
  one photon : P = |mu * Efield(w_fg)|^2, whatever the spectral phase phi;
  two photons: amplitude ~ integral A(W) A(-W) exp(i[phi(W) + phi(-W)]) dW,
               W = frequency measured from half the transition frequency.
Phases antisymmetric in W keep the transform-limited (TL) yield. A pi step at
W = s gives the relative yield (2 erf(|s|/sigma) - 1)^2 for a Gaussian pulse.
Symbols: sigma = spectral width, power spectrum ~ exp(-W^2/sigma^2);
x = W/sigma; tau = sigma*t; field0 = peak field of the TL pulse.
The populations come from the time-dependent Schroedinger equation with the
real field; the formulas are evaluated separately.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import erf, erfinv, j0, jn_zeros

sigma, carrier = 0.001, 0.06
final_energy, middle_energy = 0.12, 0.10
s_dark = erfinv(0.5)                 # step position in units of sigma
alpha = jn_zeros(0, 1)[0] / 2        # mask depth with J0(2 alpha) = 0
beta, chirp = 6.0, 8.0               # units 1/sigma and 1/sigma^2

names = ["TL", "sine", "cosine", "step 0", "step +dark", "step -dark",
         "step +1", "chirp +", "chirp -"]
TL, SIN, COS, ST0, DARKP, DARKM, ST1, CHP, CHM = range(9)


def phases(x):
    def step(s):
        return np.pi * (x > s)
    return np.array([0 * x, alpha * np.sin(beta * x), alpha * np.cos(beta * x),
                     step(0.0), step(s_dark), step(-s_dark), step(1.0),
                     chirp * x**2 / 2, -chirp * x**2 / 2]).T


# Pulse envelopes by quadrature over the spectrum, split at every phase step.
edges = [-6.5, -s_dark, 0.0, s_dark, 1.0, 6.5]
x_parts, w_parts = [], []
for low, high in zip(edges[:-1], edges[1:]):
    node, weight = np.polynomial.legendre.leggauss(int(80 + 110 * (high - low)))
    x_parts.append((high + low) / 2 + (high - low) / 2 * node)
    w_parts.append((high - low) / 2 * weight)
x_nodes, x_weights = np.concatenate(x_parts), np.concatenate(w_parts)
spectra = np.exp(-x_nodes[:, None]**2 / 2 + 1j * phases(x_nodes))
tau = np.linspace(-80, 80, 2001)
envelope = np.exp(-1j * np.outer(tau, x_nodes)) @ (x_weights[:, None] * spectra)
envelope /= np.sqrt(2 * np.pi)
# Smooth switch-off of the far tails, between |tau| = 40 and 80.
taper = np.cos(np.pi / 2 * np.clip((np.abs(tau) - 40) / 40, 0, 1))**2
envelope *= taper[:, None]
peak = np.max(np.abs(envelope)**2, axis=0)
peak_ratio = peak / peak[TL]
square_integral = np.sum(np.abs(envelope)**4, axis=0)
broad_ratio = square_integral / square_integral[TL]

dt = 2.0
time = np.arange(-80 / sigma, 80 / sigma + dt / 2, dt)
unit_field = np.real(CubicSpline(tau, envelope)(np.clip(sigma * time, -80, 80))
                     * np.exp(-1j * carrier * time)[:, None])


def propagate(energies, dipole, field0, start):
    """Split-operator solution; populations at t = 0 and after the pulse."""
    d_values, d_vectors = np.linalg.eigh(np.array(dipole, float))
    free = d_vectors.T @ np.diag(np.exp(-1j * np.array(energies) * dt)) @ d_vectors
    kicks = np.exp(1j * dt * field0 * unit_field[:, None, :]
                   * d_values[None, :, None])
    state = np.array(start, complex)[:, None] * np.ones(len(names))
    state = d_vectors.T @ state
    halfway = None
    for index in range(len(time)):
        state = free @ (kicks[index] * state)
        if index == len(time) // 2:
            halfway = np.abs(d_vectors @ state)**2
    return halfway, np.abs(d_vectors @ state)**2


two_level = [[0, 1], [1, 0]]
ladder = [[0, 1, 0], [1, 0, 1], [0, 1, 0]]

# One photon, weak field, level 1.2 sigma below the carrier.
weak_field, x_level = 2e-5, -1.2
level = carrier + x_level * sigma
middle_time, after = propagate([0, level], two_level, weak_field, [1, 0])
one_photon, one_transient = after[1], middle_time[1]
one_formula = 2 * np.pi * (weak_field / (2 * sigma))**2 * np.exp(-x_level**2)
one_ratio = one_photon / one_photon[TL]
assert np.allclose(one_photon, one_formula, rtol=1e-2)
assert np.allclose(one_ratio, 1, atol=5e-3)
# During the pulse the phase does matter.
transient_ratio = one_transient / one_photon[TL]
assert transient_ratio[CHP] > 0.5 and transient_ratio[CHM] < 0.15
# An initial superposition makes the final population phase dependent.
small = 0.02
mixed = propagate([0, level], two_level, weak_field,
                  [np.sqrt(1 - small**2), small])[1][1]
assert mixed.max() / mixed.min() > 1.1
# Strong resonant field of pulse area 2 pi: phase independence is lost.
strong_field = 2 * np.pi * sigma / np.sqrt(2 * np.pi)
strong = propagate([0, carrier], two_level, strong_field, [1, 0])[1][1]
assert strong[TL] < 0.01 and strong[CHP] > 0.9

# Two photons, intermediate level far from resonance.
ladder_field = 1e-3
detuning = middle_energy - final_energy / 2
two_photon = propagate([0, middle_energy, final_energy], ladder,
                       ladder_field, [1, 0, 0])[1][2]
two_formula = (ladder_field**2 * np.sqrt(np.pi) / (4 * sigma * detuning))**2
two_ratio = two_photon / two_photon[TL]
chirp_formula = 1 / np.sqrt(1 + chirp**2)
predicted = np.array([1, 1, j0(2 * alpha)**2, 1, (2 * erf(s_dark) - 1)**2,
                      (2 * erf(s_dark) - 1)**2, (2 * erf(1.0) - 1)**2,
                      chirp_formula, chirp_formula])
assert abs(two_photon[TL] / two_formula - 1) < 1e-2
others = [i for i in range(9) if i != ST0]
assert np.allclose(two_ratio[others], predicted[others], atol=5e-3)
# The central step has a 1/t field tail in phase with itself: the finite time
# window removes a share of order 1/(window length) of its amplitude.
assert abs(two_ratio[ST0] - 1) < 0.04
assert max(two_ratio[COS], two_ratio[DARKP], two_ratio[DARKM]) < 1e-3
assert two_ratio.max() < 1.005
# Sine and cosine masks: same intensities, opposite two-photon result.
assert abs(broad_ratio[SIN] / broad_ratio[COS] - 1) < 0.01

# Half the transition frequency moved by a quarter mask period: roles swap.
x_shift = np.pi / (2 * beta)
moved = propagate([0, middle_energy, final_energy + 2 * x_shift * sigma],
                  ladder, ladder_field, [1, 0, 0])[1][2]
moved_ratio = moved / moved[TL]
assert moved_ratio[SIN] < 1e-3 and abs(moved_ratio[COS] - 1) < 5e-3

# Two-photon spectrum of the dark pulse, by self-convolution of its spectrum.
h = 0.004
grid = (np.arange(3200) - 1599.5) * h
bright_amp = np.exp(-grid**2 / 2)
dark_amp = bright_amp * np.where(grid > s_dark, -1, 1)
bright_spec = (np.convolve(bright_amp, bright_amp) * h)**2
dark_spec = (np.convolve(dark_amp, dark_amp) * h)**2
sum_offset = (np.arange(len(dark_spec)) - (len(grid) - 1)) * h
broad_from_spectrum = dark_spec.sum() / bright_spec.sum()
assert abs(broad_from_spectrum / broad_ratio[DARKP] - 1) < 0.01
best = np.argmax(dark_spec)
dark_peak = dark_spec[best] / bright_spec.max()
assert dark_spec[len(grid) - 1] / bright_spec.max() < 1e-4 < dark_peak

# Intermediate level inside the spectrum, half a sigma above half-way.
x_mid = 0.5
resonant = propagate([0, carrier + x_mid * sigma, final_energy], ladder,
                     weak_field, [1, 0, 0])[1][2]
resonant_ratio = resonant / resonant[TL]


def resonant_formula(kappa):
    """Second-order yield; the path runs above the pole at x_mid - i0."""
    z = np.linspace(-9, 9, 36001) + 0.3j
    values = np.exp(-z**2 + 1j * kappa * z**2) / (x_mid - z)
    integral = np.sum(values) * (z[1] - z[0]).real
    return (weak_field**2 / (4 * sigma**2) * abs(integral))**2


for pulse, kappa in ((TL, 0.0), (CHP, chirp), (CHM, -chirp)):
    assert abs(resonant[pulse] / resonant_formula(kappa) - 1) < 0.03
assert abs(resonant_ratio[SIN] - 1) < 0.01
assert resonant_ratio[CHM] > 1.5 and resonant_ratio[CHP] < 0.5

hartree_ev = const.value("Hartree energy in eV")
time_fs = const.value("atomic unit of time") * 1e15
fwhm_time = 2 * np.sqrt(np.log(2)) / sigma
fwhm_spec = 2 * np.sqrt(np.log(2)) * sigma
print(f"carrier {carrier:.3f} hartree; sigma {sigma:.4f} hartree")
print(f"final level {final_energy:.3f}, middle {middle_energy:.3f} hartree")
print(f"detuning of middle level {detuning:.3f} hartree; dipoles 1 a.u.")
print(f"TL intensity FWHM {fwhm_time:.0f} a.u. = {fwhm_time*time_fs:.1f} fs")
print(f"power spectrum FWHM {fwhm_spec:.6f} hartree")
print(f"dark step s/sigma {s_dark:.6f}; s/FWHM {s_dark*sigma/fwhm_spec:.4f}")
print(f"dark step s {s_dark*sigma:.6f} hartree"
      f" = {s_dark*sigma*hartree_ev*1e3:.2f} meV")
print(f"mask depth alpha {alpha:.4f} rad; beta*sigma {beta:.1f}")
print(f"chirp kappa*sigma^2 = +/-{chirp:.1f}")
print("Ratios to TL: peak intensity, integral I^2 dt, one-photon yield,")
print("  two-photon yield (Schroedinger), two-photon yield (formula)")
for i, name in enumerate(names):
    print(f"{name:11s} {peak_ratio[i]:.3f} {broad_ratio[i]:.3f} "
          f"{one_ratio[i]:.4f} {two_ratio[i]:.5f} {predicted[i]:.5f}")
print(f"one-photon: field {weak_field:.1e} a.u., level at {x_level} sigma")
print(f"one-photon TL population {one_photon[TL]:.4e}, formula {one_formula:.4e}")
print(f"two-photon: field {ladder_field:.1e} a.u.")
print(f"two-photon TL population {two_photon[TL]:.4e}, formula {two_formula:.4e}")
print("One-photon population at t=0 / final TL population:")
print(f"  TL {transient_ratio[TL]:.3f}, chirp + {transient_ratio[CHP]:.3f},"
      f" chirp - {transient_ratio[CHM]:.3f}")
print(f"Initial superposition, excited amplitude {small}: final population")
print(f"  from {mixed.min():.3e} to {mixed.max():.3e} over the nine pulses")
print(f"Strong one-photon pulse, area 2 pi, field {strong_field:.3e} a.u.:")
print(f"  population TL {strong[TL]:.5f}, chirp + {strong[CHP]:.5f}")
print(f"Half transition frequency moved by {x_shift:.4f} sigma, ratios to TL:")
print(f"  sine {moved_ratio[SIN]:.5f}, cosine {moved_ratio[COS]:.5f}")
print("Dark pulse (+dark), two-photon spectrum:")
print(f"  total over all final energies / TL {broad_from_spectrum:.3f}")
print(f"  highest value / TL maximum {dark_peak:.3f}"
      f" at {sum_offset[best]:+.2f} sigma from twice the carrier")
print(f"Middle level {x_mid} sigma above half-way, ratios to TL:")
print(f"  sine {resonant_ratio[SIN]:.4f}, chirp + {resonant_ratio[CHP]:.4f},"
      f" chirp - {resonant_ratio[CHM]:.4f}")
print(f"  formula: chirp + {resonant_formula(chirp)/resonant_formula(0):.4f},"
      f" chirp - {resonant_formula(-chirp)/resonant_formula(0):.4f}")
print("all tests passed")
```

Output:

```
carrier 0.060 hartree; sigma 0.0010 hartree
final level 0.120, middle 0.100 hartree
detuning of middle level 0.040 hartree; dipoles 1 a.u.
TL intensity FWHM 1665 a.u. = 40.3 fs
power spectrum FWHM 0.001665 hartree
dark step s/sigma 0.476936; s/FWHM 0.2864
dark step s 0.000477 hartree = 12.98 meV
mask depth alpha 1.2024 rad; beta*sigma 6.0
chirp kappa*sigma^2 = +/-8.0
Ratios to TL: peak intensity, integral I^2 dt, one-photon yield,
  two-photon yield (Schroedinger), two-photon yield (formula)
TL          1.000 1.000 1.0000 1.00000 1.00000
sine        0.449 0.327 1.0002 1.00026 1.00000
cosine      0.449 0.327 1.0001 0.00000 0.00000
step 0      0.372 0.298 1.0000 0.97389 1.00000
step +dark  0.378 0.315 1.0001 0.00000 0.00000
step -dark  0.378 0.315 0.9998 0.00000 0.00000
step +1     0.479 0.493 1.0001 0.46830 0.46978
chirp +     0.124 0.124 1.0001 0.12401 0.12403
chirp -     0.124 0.124 1.0001 0.12401 0.12403
one-photon: field 2.0e-05 a.u., level at -1.2 sigma
one-photon TL population 1.4883e-04, formula 1.4887e-04
two-photon: field 1.0e-03 a.u.
two-photon TL population 1.2261e-04, formula 1.2272e-04
One-photon population at t=0 / final TL population:
  TL 0.632, chirp + 0.593, chirp - 0.057
Initial superposition, excited amplitude 0.02: final population
  from 5.883e-04 to 1.037e-03 over the nine pulses
Strong one-photon pulse, area 2 pi, field 2.507e-03 a.u.:
  population TL 0.00000, chirp + 0.99998
Half transition frequency moved by 0.2618 sigma, ratios to TL:
  sine 0.00000, cosine 1.00144
Dark pulse (+dark), two-photon spectrum:
  total over all final energies / TL 0.315
  highest value / TL maximum 0.636 at +0.95 sigma from twice the carrier
Middle level 0.5 sigma above half-way, ratios to TL:
  sine 0.9998, chirp + 0.1673, chirp - 4.2970
  formula: chirp + 0.1673, chirp - 4.2986
all tests passed
```
